# Gate-leakage shot noise in a MOSFET: solution key

## Problem

An n-channel MOSFET has an HfO$_2$/SiO$_2$ gate stack with an equivalent oxide thickness (EOT) of 1 nm. It is held at 300 K with $V_{DS}\to0$. Electrons tunnel from channel to gate, so a current $I_G>0$ flows from gate to channel, uniformly over the gate area.

Find the smallest resistor network that reproduces the low-frequency partition of the gate shot noise for a uniform channel. Solve it, find the frequency at which induced gate noise overtakes the gate shot noise, and compare both results with the continuous channel.

**Premises**

- Each electron crosses the whole stack in one event. Events are independent, and none run in the reverse direction.
- The channel is a linear, uniform resistor of total conductance $g_{d0}$. Its thermal noise is that of a resistor at temperature $T$, independent of the tunnelling and unchanged by it.
- All terminals are held at fixed voltages for the noise calculation. The tunnelling rate does not respond to small changes of channel potential.
- The gate-to-channel capacitance is $C$, distributed like the leakage.

**Conventions.** Spectra are one-sided, per hertz of ordinary frequency $f=\omega/2\pi$. The noise current $i_g$ enters at the gate, while $i_d$ and $i_s$ leave the channel at drain and source. Counting $i_d$ into the device instead reverses the sign of its correlation with $i_g$. The coordinate $\xi=x/L$ runs from 0 at the source to 1 at the drain.

**Model data.** The EOT is referred to an assumed relative permittivity of 3.9. Also assumed are a gate width of 10 µm, a length of 1 µm, a leakage density $J_G$ of 1 A/cm², a mobility $\mu$ of 200 cm²/(V s) and a gate overdrive $V_{ov}$ of 0.5 V. The capacitance per area $C'$ is taken to be that of the stack, and $g_{d0}=\mu C'(W/L)V_{ov}$.

## (a) Shot noise of the gate current (3 marks)

In a time $t$ the number of tunnelling events is Poisson distributed, so its variance equals its mean, $I_Gt/q$. The transferred charge therefore has variance $qI_Gt$.

A white current spectrum $S$ gives the charge variance

$$\int_0^\infty S\,\frac{\sin^2(\pi ft)}{(\pi f)^2}\,df=\frac{St}{2}.$$

Equating the two gives

$$S_{ig}=2qI_G .$$

Independent streams that share $I_G$ each obey the same law with their own current.

## (b) The smallest network (5 marks)

Current injected at one point of the channel divides between two grounded ends in inverse proportion to the resistances. The drain receives the fraction $\xi$ and the source receives $1-\xi$.

Suppose first that there is no internal node. All leakage then enters at the contacts, and each drain weight is 0 or 1. Symmetry requires half the current at each contact, so the mean square weight is $1/2$. The uniform channel requires

$$\int_0^1\xi^2\,d\xi=\frac13 ,$$

so at least one internal node is needed.

Place one node M at mid-channel. Let it receive the fraction $p$ of the leakage, and let each contact receive $(1-p)/2$. The mean square drain weight is

$$\frac p4+\frac{1-p}{2}=\frac13\quad\Rightarrow\quad p=\frac23 .$$

The network is therefore:

| Site | $\xi$ | Share of $I_G$ and of $C$ | Drain weight |
|---|---|---|---|
| Source contact | 0 | 1/6 | 0 |
| Node M | 1/2 | 2/3 | 1/2 |
| Drain contact | 1 | 1/6 | 1 |

A conductance $2g_{d0}$ joins M to each contact. The two in series give $g_{d0}$, as required.

## (c) Partition and correlation (5 marks)

The three streams are independent, so their contributions to each spectrum add. At low frequency

$$S_{id,G}=2qI_G\left(\frac23\cdot\frac14+\frac16\cdot1\right)=\frac{2qI_G}{3},$$

$$S_{gd}=2qI_G\left(\frac23\cdot\frac12+\frac16\cdot1\right)=qI_G .$$

The correlation coefficient is

$$c=\frac{S_{gd}}{\sqrt{S_{ig}S_{id,G}}}=\frac{1/2}{\sqrt{1/3}}=\frac{\sqrt3}{2}.$$

**Check by current conservation.** By symmetry $S_{is,G}=2qI_G/3$. Only node M feeds both contacts, so $S_{sd}=2qI_G\cdot\frac23\cdot\frac14=qI_G/3$. Since $i_g=i_s+i_d$, the sum $S_{is,G}+S_{id,G}+2S_{sd}$ must equal $S_{ig}$, and it does equal $2qI_G$.

## (d) Induced gate noise and the corner (7 marks)

Node M carries the capacitance $C_M=2C/3$ and is tied to ground through $4g_{d0}$. Its time constant is

$$\tau=\frac{C_M}{4g_{d0}}=\frac{C}{6g_{d0}} .$$

The thermal current noise at M is $4kT\cdot4g_{d0}$. It moves the potential of M, and $C_M$ passes the result to the gate:

$$S_{ind}=16kTg_{d0}\,\frac{\omega^2\tau^2}{1+\omega^2\tau^2}\;\to\;\frac{4kT\omega^2C^2}{9g_{d0}}\qquad(\omega\tau\to0).$$

A tunnelling current $i_M$ into M also moves that potential. The capacitor returns part of the current, and the gate terminal carries $i_M/(1+j\omega\tau)$. Leakage at the two contacts is unaffected. Hence

$$S_{shot}=2qI_G\left[\frac13+\frac{2/3}{1+\omega^2\tau^2}\right].$$

Set $S_{ind}=S_{shot}$ and write $\eta=qI_G/(8kTg_{d0})$. Multiplying by $1+\omega^2\tau^2$ gives a linear equation for $\omega^2\tau^2$, with the solution

$$\omega^2\tau^2=\frac{\eta}{1-\eta/3}\qquad(\eta<3).$$

Above this frequency the induced noise is the larger. To lowest order in $\eta$ the corner is

$$\omega_c^2=\frac{\eta}{\tau^2}=\frac{9\,qI_Gg_{d0}}{2kTC^2}.$$

**Standard form.** Write the low-frequency induced noise as

$$S_{ind}=4kT\delta\,\frac{\omega^2C_{gs}^2}{5g_{d0}},$$

with $C_{gs}=C/2$, because at $V_{DS}\to0$ half of the displacement current leaves through the source. Equating this to $2qI_G$ gives

$$\omega_c^2=\frac{5\,qI_Gg_{d0}}{2kT\,\delta\,C_{gs}^2}.$$

The network has $\delta=5\left(\frac23\right)^2$, which returns the corner found above.

## (e) Comparison with the continuous channel (5 marks)

**Partition.** Uniform injection gives $\int_0^1\xi\,d\xi=1/2$ and $\int_0^1\xi^2\,d\xi=1/3$. The network reproduces both, so $S_{id,G}$, $S_{gd}$ and $c$ agree exactly in the low-frequency limit.

**Induced noise.** Let $F(\xi)$ be the fraction of $C$ lying between the source and $\xi$. Apply a small gate voltage $v$. To first order in $\omega C/g_{d0}$ the channel current towards the drain is $j\omega Cv\,[F(\xi)-a]$. The contacts are at equal potential, so $a=\int_0^1F\,d\xi=1/2$ for a symmetric channel. The power dissipated in the channel fixes the real part of the gate admittance:

$$\mathrm{Re}\,Y=\frac{\omega^2C^2}{g_{d0}}K,\qquad K=\int_0^1\left(F-\tfrac12\right)^2d\xi .$$

The Nyquist theorem gives $S_{ind}=4kT\,\mathrm{Re}\,Y$. Comparison with the standard form yields $\delta=5(C/C_{gs})^2K$, where $C/C_{gs}=2$.

- Network: $F=1/6$ in the source half and $5/6$ in the drain half, so $K=1/9$.
- Continuous channel: $F=\xi$, so $K=1/12$ and $\delta=5/3$. The corner is then

$$\omega_c^2=\frac{6\,qI_Gg_{d0}}{kTC^2}=\frac{6\,qJ_G\,\mu V_{ov}}{kT\,C'L^2}.$$

The gate width cancels. At fixed $J_G$, $\mu$, $V_{ov}$, $C'$ and $T$, the corner frequency varies as $1/L$.

**Why the two corners differ.** Take any symmetric set of sites with mean square position $1/3$. Integration by parts gives $\int_0^1\xi F\,d\xi=(1-\frac13)/2=\frac13$, and therefore

$$\int_0^1(F-\xi)^2\,d\xi=K-\frac1{12}\ge0 .$$

For finitely many sites $F$ is a staircase and cannot equal $\xi$, so $K>1/12$. Every such network with the correct partition, and with leakage and capacitance shared alike, has a lower corner than the continuous channel. For the one-node network the ratio of corner frequencies is $\sqrt{(1/12)/(1/9)}=\sqrt3/2$.

## (f) Numbers (3 marks)

The model data give $C'$ = 3.45 µF/cm², $C$ = 345 fF, $g_{d0}$ = 3.45 mA/V and $I_G$ = 100 nA.

| Quantity | One-node network | Continuous channel |
|---|---|---|
| $S_{ig}$ (A²/Hz) | 3.20 × 10⁻²⁶ | 3.20 × 10⁻²⁶ |
| $S_{id,G}$ (A²/Hz) | 1.07 × 10⁻²⁶ | 1.07 × 10⁻²⁶ |
| $c$ | 0.8660 | 0.8660 |
| $\delta$ | 2.22 | 1.67 |
| $\omega_c/2\pi$ (MHz) | 113 | 130 |

For the network $\eta$ = 1.40 × 10⁻⁴. The full crossing lies above the lowest-order corner by the fraction $(1-\eta/3)^{-1/2}-1$ = 2.3 × 10⁻⁵.

**Final answer.** One internal node carrying two thirds of the leakage gives $S_{ig}=2qI_G$, $S_{id,G}=2qI_G/3$ and $c=\sqrt3/2$, in agreement with the uniform channel. The corner obeys $\omega_c^2=5qI_Gg_{d0}/(2kT\delta C_{gs}^2)$ in both cases, with $C_{gs}=C/2$ and with $\delta=5\left(\frac23\right)^2$ for the network and $\delta=5/3$ for the continuous channel.